# How far a surface adatom migrates in one millisecond: test program

```python
"""Free migration of one adatom on a periodic surface.

Result under test: rms displacement = a*sqrt(Gamma*t), about 116 nm, where
Gamma = nu*exp(-E/kT) is the total hop rate (all directions together),
nu the total prefactor, E the barrier, a the hop length, t the time.
Hops are independent, of equal length, with balanced directions.
Units: nm, s, eV, K unless a name says otherwise.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.fft import fft2, ifft2
from scipy.integrate import quad
from scipy.special import expit

prefactor = 1e13
barrier = 0.8
hop_length = 0.384
temperature = 800.0
duration = 1e-3
k_boltzmann = const.k / const.e


def hop_rate(energy, temp, nu=prefactor):
    return nu * np.exp(-energy / (k_boltzmann * temp))


def rms_formula(energy, temp):
    return hop_length * np.sqrt(hop_rate(energy, temp) * duration)


def site_probabilities(rates, time, size):
    """Solve the master equation on a periodic grid by diagonalization."""
    kernel = np.zeros((size, size))
    for (i, j), rate in rates.items():
        kernel[i % size, j % size] += rate
        kernel[0, 0] -= rate
    return ifft2(np.exp(time * fft2(kernel))).real


def squared_distance(size, cosine=0.0):
    """Squared distance in hop lengths; cosine is that of the axis angle."""
    index = np.fft.fftfreq(size) * size
    i, j = index[:, None], index[None, :]
    return i**2 + j**2 + 2 * cosine * i * j


kt = k_boltzmann * temperature
gamma = hop_rate(barrier, temperature)
hops = gamma * duration
rms = rms_formula(barrier, temperature)
diffusion = gamma * hop_length**2 / 4
assert abs(rms - 116) < 0.5

# Full example: exact lattice distribution after 1 ms on a square lattice.
square = [(1, 0), (-1, 0), (0, 1), (0, -1)]
grid = 2560
r2 = squared_distance(grid)
prob = site_probabilities({d: gamma / 4 for d in square}, duration, grid)
assert abs(prob.sum() - 1) < 1e-8
rms_master = hop_length * np.sqrt((prob * r2).sum())
mean_distance = hop_length * (prob * np.sqrt(r2)).sum()
inside = prob[r2 <= hops].sum()
axis_rms = hop_length * np.sqrt((prob * r2[:, :1]).sum())
assert abs(rms_master / rms - 1) < 1e-5
assert abs(mean_distance / (np.sqrt(np.pi) / 2 * rms) - 1) < 1e-3
assert abs(inside - (1 - np.exp(-1))) < 1e-3
assert abs(axis_rms / np.sqrt(2 * diffusion * duration) - 1) < 1e-5

# The law does not depend on the lattice: chain, square, triangular.
chain = [(1, 0), (-1, 0)]
triangular = square + [(1, -1), (-1, 1)]
geometry_ratios = []
for directions, cosine in ((chain, 0), (square, 0), (triangular, 0.5)):
    p = site_probabilities({d: 1 / len(directions) for d in directions},
                           50.0, 128)
    geometry_ratios.append((p * squared_distance(128, cosine)).sum() / 50)
assert np.allclose(geometry_ratios, 1, atol=1e-6)

# Enumerate all seven-hop paths, without and with directional memory.
units = (1, 1j, -1, -1j)


def enumerated_square(memory, n):
    total = 0.0
    for path in product(units, repeat=n):
        weight = 0.25
        for old, new in zip(path, path[1:]):
            weight *= (1 + 2 * memory * (new * np.conj(old)).real) / 4
        total += weight * abs(sum(path))**2
    return total


def memory_sum(memory, n):
    k = np.arange(1, n)
    return n + 2 * np.sum((n - k) * memory**k)


memory = 0.1
assert abs(enumerated_square(0.0, 7) - 7) < 1e-10
square_with_memory = enumerated_square(memory, 7)
assert abs(square_with_memory - memory_sum(memory, 7)) < 1e-10
assert square_with_memory > 7.5
memory_factor = np.sqrt((1 + memory) / (1 - memory))
n_hops = int(round(hops))
assert abs(np.sqrt(memory_sum(memory, n_hops) / n_hops)
           / memory_factor - 1) < 1e-4

# Origin of the prefactor: thermal flux over the saddles of a cosine surface.
mass_u = 30.0
mass = mass_u * const.atomic_mass
kt_joule = const.k * temperature
v_thermal = np.sqrt(kt_joule / mass)
gauss_norm = np.sqrt(2 * np.pi)
mean_forward = v_thermal * quad(
    lambda s: s * np.exp(-s * s / 2) / gauss_norm, 0, 12)[0]
well_integral = hop_length * 1e-9 * quad(
    lambda s: np.exp(-barrier / (2 * kt) * (1 - np.cos(2 * np.pi * s))),
    -0.5, 0.5)[0]
flux_rate = 4 * mean_forward * np.exp(-barrier / kt) / well_integral
nu0 = np.sqrt(barrier * const.e / (2 * mass)) / (hop_length * 1e-9)
harmonic_rate = 4 * nu0 * np.exp(-barrier / kt)
# The harmonic well neglects terms of relative size kT/(4E), about 2 percent.
assert abs(flux_rate / harmonic_rate - 1) < 0.04

# Tunnelling: thermal average of the parabolic-barrier transmission.
quantum = const.h * nu0 / kt_joule


def transmitted(x):
    return np.exp(-x) * expit(2 * np.pi * x / quantum)


tunnel_factor = sum(quad(transmitted, lo, hi, epsabs=1e-11)[0]
                    for lo, hi in ((-3, 0), (0, 1), (1, 40)))
assert abs(tunnel_factor - (quantum / 2) / np.sin(quantum / 2)) < 1e-7

# A share of double-length hops at the same total rate.
long_share = 0.05
long_rates = {d: (1 - long_share) / 4 for d in square}
long_rates.update({(2 * i, 2 * j): long_share / 4 for i, j in square})
p = site_probabilities(long_rates, 50.0, 128)
long_factor = np.sqrt((p * squared_distance(128)).sum() / 50)
assert abs(long_factor - np.sqrt(1 + 3 * long_share)) < 1e-6

# Unequal barriers: half of the prefactor belongs to each axis.
extra_barrier = 0.2
fast = hop_rate(barrier, temperature, prefactor / 2)
slow = hop_rate(barrier + extra_barrier, temperature, prefactor / 2)
prob = site_probabilities({(1, 0): fast / 2, (-1, 0): fast / 2,
                           (0, 1): slow / 2, (0, -1): slow / 2},
                          duration, grid)
fast_rms = hop_length * np.sqrt((prob * r2[:, :1]).sum())
slow_rms = hop_length * np.sqrt((prob * r2[:1, :]).sum())
aniso_rms = np.hypot(fast_rms, slow_rms)
assert abs(fast_rms / (hop_length * np.sqrt(fast * duration)) - 1) < 1e-5
assert abs(slow_rms / (hop_length * np.sqrt(slow * duration)) - 1) < 1e-5

# Desorption during the migration time.
desorption_barrier = 2.5
desorbed = -np.expm1(-hop_rate(desorption_barrier, temperature) * duration)

# Distinct sites visited, by hop-by-hop simulation.
rng = np.random.default_rng(7)
step_x = np.array([1, -1, 0, 0])
step_y = np.array([0, 0, 1, -1])
visited = []
for _ in range(200):
    choice = rng.integers(4, size=n_hops)
    x, y = np.cumsum(step_x[choice]), np.cumsum(step_y[choice])
    visited.append(np.unique(x * 1000003 + y).size)
distinct = np.mean(visited)
# The leading law has logarithmic corrections of a few percent.
assert abs(distinct / (np.pi * hops / np.log(8 * hops)) - 1) < 0.08
flux_high, flux_low = 1.0, 0.01
meet_high = distinct * flux_high * duration
meet_low = distinct * flux_low * duration

# Mean time to reach an absorbing step, from the discrete hop equations.
miscut_degrees, step_height = 0.1, 0.14
terrace = step_height / np.tan(np.radians(miscut_degrees))
inner = int(round(terrace / hop_length)) - 1
matrix = gamma / 4 * (2 * np.eye(inner) - np.eye(inner, k=1)
                      - np.eye(inner, k=-1))
capture_time = np.linalg.solve(matrix, np.ones(inner)).mean()
assert abs(capture_time / (terrace**2 / (12 * diffusion)) - 1) < 0.02

# Sensitivity to the barrier: half of it enters the exponent.
rms_low = rms_formula(barrier - 0.05, temperature)
rms_high = rms_formula(barrier + 0.05, temperature)
slope = (np.log(rms_high) - np.log(rms_low)) / 0.1
assert abs(slope * 2 * kt + 1) < 1e-9

print(f"total prefactor: {prefactor:.1e} 1/s")
print(f"barrier: {barrier:.2f} eV; temperature: {temperature:.0f} K")
print(f"hop length: {hop_length:.3f} nm; time: {duration*1e3:.1f} ms")
print(f"thermal energy kT: {kt:.5f} eV")
print(f"barrier / kT: {barrier/kt:.3f}")
print(f"Boltzmann factor: {np.exp(-barrier/kt):.4e}")
print(f"total hop rate: {gamma:.4e} 1/s")
print(f"mean residence time: {1e9/gamma:.2f} ns")
print(f"mean number of hops: {hops:.0f}")
print(f"square root of hop number: {np.sqrt(hops):.2f}")
print(f"rms displacement, formula: {rms:.2f} nm")
print(f"rms displacement, master equation: {rms_master:.2f} nm")
print(f"path length, all hops added: {hops*hop_length*1e-3:.2f} um")
print(f"diffusion coefficient: {diffusion*1e-14:.3e} cm2/s")
print(f"rms displacement along one axis: {axis_rms:.2f} nm")
print(f"mean distance: {mean_distance:.2f} nm")
print(f"fraction within rms distance: {inside:.4f}")
print(f"rms if prefactor were per direction (4): {2*rms:.1f} nm")
print("mean square / (hops*a^2), chain, square, triangular: "
      + ", ".join(f"{g:.6f}" for g in geometry_ratios))
print(f"7 hops, memory 0.1, mean square: {square_with_memory:.4f} a^2")
print(f"rms at barrier 0.75 eV: {rms_low:.1f} nm")
print(f"rms at barrier 0.85 eV: {rms_high:.1f} nm")
print(f"rms at 790 K: {rms_formula(barrier, 790):.1f} nm")
print(f"rms at 810 K: {rms_formula(barrier, 810):.1f} nm")
print(f"cosine surface, adatom mass: {mass_u:.0f} u")
print(f"cosine surface, well frequency: {nu0:.3e} 1/s")
print(f"cosine surface, total harmonic prefactor: {4*nu0:.3e} 1/s")
print(f"saddle flux / harmonic rate: {flux_rate/harmonic_rate:.4f}")
print(f"tunnelling factor on rate: {tunnel_factor:.5f}")
print(f"share of double hops: {long_share:.2f}")
print(f"double hops, factor on rms: {long_factor:.4f}")
print(f"memory (mean cosine): {memory:.2f}")
print(f"memory, factor on rms: {memory_factor:.4f}")
print(f"second-axis extra barrier: {extra_barrier:.2f} eV")
print(f"unequal axes, fast-axis rms: {fast_rms:.2f} nm")
print(f"unequal axes, slow-axis rms: {slow_rms:.2f} nm")
print(f"unequal axes, total rms: {aniso_rms:.2f} nm")
print(f"desorption barrier: {desorption_barrier:.2f} eV")
print(f"desorption probability in 1 ms: {desorbed:.2e}")
print(f"distinct sites visited, simulated: {distinct:.0f}")
print(f"coverage for one expected meeting: {1/distinct:.2e} monolayer")
print(f"deposition rates: {flux_high:.2f}, {flux_low:.2f} monolayer/s")
print(f"coverage deposited in 1 ms: {flux_high*duration:.1e}, "
      f"{flux_low*duration:.1e} monolayer")
print(f"occupied sites met at that coverage: {meet_high:.1f}, "
      f"{meet_low:.2f}")
print(f"miscut: {miscut_degrees:.2f} degree; "
      f"step height: {step_height:.2f} nm")
print(f"terrace width: {terrace:.1f} nm")
print(f"mean time to capture at a step: {capture_time*1e3:.3f} ms")
print("all tests passed")
```

It prints:

```
total prefactor: 1.0e+13 1/s
barrier: 0.80 eV; temperature: 800 K
hop length: 0.384 nm; time: 1.0 ms
thermal energy kT: 0.06894 eV
barrier / kT: 11.605
Boltzmann factor: 9.1248e-06
total hop rate: 9.1248e+07 1/s
mean residence time: 10.96 ns
mean number of hops: 91248
square root of hop number: 302.07
rms displacement, formula: 116.00 nm
rms displacement, master equation: 116.00 nm
path length, all hops added: 35.04 um
diffusion coefficient: 3.364e-08 cm2/s
rms displacement along one axis: 82.02 nm
mean distance: 102.80 nm
fraction within rms distance: 0.6322
rms if prefactor were per direction (4): 232.0 nm
mean square / (hops*a^2), chain, square, triangular: 1.000000, 1.000000, 1.000000
7 hops, memory 0.1, mean square: 8.3086 a^2
rms at barrier 0.75 eV: 166.7 nm
rms at barrier 0.85 eV: 80.7 nm
rms at 790 K: 107.8 nm
rms at 810 K: 124.6 nm
cosine surface, adatom mass: 30 u
cosine surface, well frequency: 2.954e+12 1/s
cosine surface, total harmonic prefactor: 1.181e+13 1/s
saddle flux / harmonic rate: 0.9764
tunnelling factor on rate: 1.00131
share of double hops: 0.05
double hops, factor on rms: 1.0724
memory (mean cosine): 0.10
memory, factor on rms: 1.1055
second-axis extra barrier: 0.20 eV
unequal axes, fast-axis rms: 82.02 nm
unequal axes, slow-axis rms: 19.23 nm
unequal axes, total rms: 84.25 nm
desorption barrier: 2.50 eV
desorption probability in 1 ms: 1.78e-06
distinct sites visited, simulated: 21742
coverage for one expected meeting: 4.60e-05 monolayer
deposition rates: 1.00, 0.01 monolayer/s
coverage deposited in 1 ms: 1.0e-03, 1.0e-05 monolayer
occupied sites met at that coverage: 21.7, 0.22
miscut: 0.10 degree; step height: 0.14 nm
terrace width: 80.2 nm
mean time to capture at a step: 0.160 ms
all tests passed
```
